# Why trace stabiliser stops electroless plating on small isolated discs: a numerical check

```python
"""Critical radius for poisoning of an electroless-plated microdisc.

Result under test: a flush disc of radius a, fed with stabiliser by diffusion,
is wholly dead if and only if a <= a_c = D*c/J_m. A larger disc has a live core
of radius sqrt(a^2 - a_c^2).
D: diffusivity; c: bulk stabiliser concentration; J_m = k_r*Gamma: greatest
removal rate per area; Gamma: site density; k_r: surface removal constant.
Live metal has zero surface concentration and uptake below J_m. Dead metal has
uptake J_m and nonnegative surface concentration. Growth is v0*(1 - coverage).
Internal quantities are in SI units, except sites_nm2 (nm^-2), the
activation energies (eV) and the Boltzmann constant kB_eV (eV/K).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk, k0

um = 1e-6


def disc_potential(R, r):
    """Integral of 1/distance over a disc of radius R, at in-plane radius r."""
    R, r = np.broadcast_arrays(np.asarray(R, float), np.asarray(r, float))
    inside = r < R
    m_in = np.where(inside, (r / np.where(inside, R, 1.0))**2, 0.0)
    m_out = np.where(inside, 0.0, (R / np.where(inside, 1.0, r))**2)
    outer = 4*r*(ellipe(m_out) - (1 - m_out)*ellipk(m_out))
    return np.where(inside, 4*R*ellipe(m_in), outer)


def ring_matrix(edges, gap=None):
    """Potential at ring midpoints; gap is the height of the bulk boundary."""
    mid = 0.5*(edges[1:] + edges[:-1])
    P = (disc_potential(edges[None, 1:], mid[:, None])
         - disc_potential(edges[None, :-1], mid[:, None]))
    if gap is not None:
        area = np.pi*np.diff(edges**2)
        r, s = mid[:, None], mid[None, :]
        last = 60
        for n in range(1, last + 1):
            weight = 2*(-1)**n*(0.5 if n == last else 1.0)
            d2 = (r + s)**2 + (2*n*gap)**2
            P += weight*area*(2/np.pi)*ellipk(4*r*s/d2)/np.sqrt(d2)
    return P


def steady_uptake(edges, D, c, capacity, gap=None):
    """Find live and dead rings from the surface conditions alone."""
    G = ring_matrix(edges, gap)/(2*np.pi*D)
    dead = np.zeros(len(edges) - 1, bool)
    for _ in range(500):
        live = ~dead
        q = np.full(len(dead), capacity)
        if live.any():
            rhs = c - G[np.ix_(live, dead)] @ q[dead]
            q[live] = np.linalg.solve(G[np.ix_(live, live)], rhs)
        surface_c = c - G @ q
        new = np.where(dead, surface_c >= 0, q > capacity)
        if np.array_equal(new, dead):
            return q, dead
        dead = new
    raise RuntimeError("live and dead regions did not settle")


def finite_capture(edges, D, c, capacity, k_capture):
    """Coverage when capture on free sites has a finite rate constant."""
    G = capacity*ring_matrix(edges)/(2*np.pi*D)
    theta = np.zeros(len(edges) - 1)
    for k in np.geomspace(k_capture*2e-4, k_capture, 40):
        for _ in range(30):
            cs = c - G @ theta
            res = capacity*theta - k*cs*(1 - theta)
            if np.max(np.abs(res)) < 1e-10*capacity:
                break
            jac = np.diag(capacity + k*cs) + k*(1 - theta)[:, None]*G
            theta = np.clip(theta - np.linalg.solve(jac, res), 0, 1)
    res = capacity*theta - k_capture*(c - G @ theta)*(1 - theta)
    assert np.max(np.abs(res)) < 1e-8*capacity
    return theta


def layer_green(R, gap, smallest):
    """Point-source potential under a bulk boundary at height gap."""
    total = np.zeros_like(R, dtype=float)
    top = int(25*2*gap/(np.pi*smallest)) + 3
    for odd in range(1, top, 2):
        total += k0(odd*np.pi*R/(2*gap))
    return 2*total/gap


def neighbour_sum(pitch, gap):
    """Potential at a site from all other sites of a square array."""
    n = int(7*gap/pitch) + 1
    i, j = np.meshgrid(np.arange(1, n + 1), np.arange(0, n + 1))
    return 4*np.sum(layer_green(pitch*np.hypot(i, j), gap, pitch))


# Example parameters: round values, with chosen surface constants
D = 2000*um**2
c = 30e-3                       # mol/m^3, equal to 30 umol/L
sites_nm2 = 6.0
Gamma = sites_nm2*1e18/constants.N_A
k_r = 2.0
J_m = k_r*Gamma
delta = 100*um
v0 = 15*um/3600
layer = 0.2e-9
k_capture = 0.05
T_bath, T_cool = 360.0, 350.0
E_removal, E_diffusion = 0.5, 0.2
shear = 10.0
a_c = D*c/J_m
a_mean = 4*D*c/(np.pi*J_m)

# Disc potential against polar quadrature centred on the field point
inner = quad(lambda p: -0.6*np.cos(p) + np.sqrt(1 - (0.6*np.sin(p))**2),
             0, 2*np.pi)[0]
half_angle = np.arcsin(1/1.4)
outer = quad(lambda p: 2*np.sqrt(max(0.0, 1 - (1.4*np.sin(p))**2)),
             -half_angle, half_angle)[0]
assert abs(disc_potential(1.0, 0.6) - inner) < 1e-7
assert abs(disc_potential(1.0, 1.4) - outer) < 1e-6

# Perfect sink: total and central flux from the ring equations
a_small = 2*um
edges = np.linspace(0, a_small, 401)
q_sink = np.linalg.solve(ring_matrix(edges)/(2*np.pi*D), np.full(400, c))
total_sink = np.sum(q_sink*np.pi*np.diff(edges**2))
assert abs(total_sink/(4*D*c*a_small) - 1) < 0.005
assert abs(q_sink[5]/(2*D*c/(np.pi*a_small)) - 1) < 0.01

# Threshold, live core and local uptake from the surface conditions
for ratio in (0.5, 0.98):
    _, dead = steady_uptake(np.linspace(0, ratio*a_c, 401), D, c, J_m)
    assert dead.all()
core_numeric = {}
for a in (1.02*a_c, a_mean, 4*um, 10*um):
    edges = np.linspace(0, a, 401)
    q, dead = steady_uptake(edges, D, c, J_m)
    assert not dead.all()
    b = np.sqrt(a**2 - a_c**2)
    b_num = edges[1:][~dead].max()
    core_numeric[a] = b_num
    assert abs(b_num - b) < 0.01*a       # a few ring widths
    mid = 0.5*(edges[1:] + edges[:-1])
    core = mid < 0.9*b
    theta = 2/np.pi*np.arcsin(a_c/np.sqrt(a**2 - mid[core]**2))
    assert np.max(np.abs(q[core]/J_m - theta)) < 0.015

# Wide pad: rings are graded to resolve its narrow dead rim
pad = 500*um
distance = np.r_[0, np.geomspace(1e-3*um, pad, 450)]
edges = pad - distance[::-1]
edges[0] = 0.0
q_pad, dead_pad = steady_uptake(edges, D, c, J_m, delta)
rim_num = pad - edges[1:][~dead_pad].max()
rim_straight = np.pi*a_c**2/(4*delta)
rim_curved = rim_straight*(1 + 2*np.log(2)/np.pi*delta/pad)
theta_pad = q_pad[0]/J_m
assert abs(theta_pad/(a_c/delta) - 1) < 0.01
assert abs(rim_num/rim_curved - 1) < 0.08   # two to three graded rings

# Finite capture rate
mean_growth = {}
for a in (a_small, 10*um):
    edges = np.linspace(0, a, 161)
    theta = finite_capture(edges, D, c, J_m, k_capture)
    weights = np.diff(edges**2)/a**2
    mean_growth[a] = np.sum((1 - theta)*weights)
    if a == a_small:
        centre_slow = 1 - theta[0]
capture_ratio = k_capture*c/J_m
centre_estimate = 1/(1 + capture_ratio*(1 - a_small/a_c))
assert abs(centre_slow/centre_estimate - 1) < 0.10
edges = np.linspace(0, 10*um, 401)
q, _ = steady_uptake(edges, D, c, J_m)
ideal_mean = np.sum((1 - q/J_m)*np.diff(edges**2))/(10*um)**2

# Burial: coverage scan of total removal
layer_rate = v0/layer
p_limit = k_r/layer_rate
coverage = np.linspace(0, 1, 100001)


def greatest_removal(p):
    return np.max(k_r*coverage + p*layer_rate*coverage*(1 - coverage))


assert abs(greatest_removal(0.95*p_limit)/k_r - 1) < 1e-12
assert greatest_removal(1.5*p_limit) > 1.01*k_r
full_burial = (k_r + layer_rate)**2/(4*layer_rate)
assert abs(greatest_removal(1.0)/full_burial - 1) < 1e-8
a_full_burial = D*c/(Gamma*full_burial)

# Array: check the layer Green function and smeared depletion
n = np.arange(1, 4001)
weight = 2.0*(-1.0)**n
weight[-1] *= 0.5
R = 0.5*delta
images = 1/R + np.sum(weight/np.sqrt(R**2 + (2*n*delta)**2))
series = layer_green(np.array([R]), delta, R)[0]
assert abs(series/images - 1) < 1e-5
dense = delta/20
assert abs(neighbour_sum(dense, delta)/(2*np.pi*delta/dense**2) - 1) < 0.05
pitch = brentq(lambda L: a_small + 0.5*a_small**2*neighbour_sum(L, delta)
               - a_c, 10*um, 80*um, xtol=1e-10)
pitch_smeared = np.sqrt(np.pi*a_small**2*delta/(a_c - a_small))

# Finite diffusion layer above one isolated disc


def centre_depletion(a):
    z = 2*n*delta
    return a + np.sum(weight*a**2/(np.sqrt(a**2 + z**2) + z))


a_layer = brentq(lambda a: centre_depletion(a) - a_c, 0.5*a_c, 2*a_c)
assert abs(a_layer/(a_c*(1 + a_c*np.log(2)/(2*delta))) - 1) < 0.001

# Temperature and shear
kB_eV = constants.k/constants.e
cool_factor = np.exp((E_removal - E_diffusion)/kB_eV*(1/T_cool - 1/T_bath))
peclet = shear*a_c**2/D


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Diffusivity D", D/um**2, "um^2/s")
show("Bulk stabiliser concentration c", c*1e3, "umol/L")
show("Site density", sites_nm2, "nm^-2")
show("Surface removal constant k_r", k_r, "s^-1")
show("Greatest removal J_m", J_m*1e6, "umol/(m^2 s)")
show("Diffusion-layer thickness", delta/um, "um")
show("Unpoisoned growth rate", v0*3600/um, "um/h")
show("Critical radius a_c", a_c/um, "um")
show("Critical radius a_c, converted", a_c*1e10, "angstrom")
show("Mean-flux estimate of critical radius", a_mean/um, "um")
show("Live core at that radius, formula",
     np.sqrt(a_mean**2 - a_c**2)/um, "um")
show("Live core at that radius, ring solver", core_numeric[a_mean]/um, "um")
show("Small disc radius", a_small/um, "um")
show("Small disc mean supply / J_m", 4*D*c/(np.pi*a_small*J_m))
show("Small disc centre depletion / c", a_small/a_c)
for a in (4*um, 10*um):
    name = f"Disc of radius {a/um:.0f} um"
    show(name + ", live core formula", np.sqrt(a**2 - a_c**2)/um, "um")
    show(name + ", live core ring solver", core_numeric[a]/um, "um")
    show(name + ", live area fraction", 1 - (a_c/a)**2)
    show(name + ", centre growth / v0", 2/np.pi*np.arccos(a_c/a))
show("Wide pad radius", pad/um, "um")
show("Wide pad centre coverage, formula", a_c/delta)
show("Wide pad centre coverage, ring solver", theta_pad)
show("Wide pad dead rim, straight-edge formula", rim_straight/um, "um", 3)
show("Wide pad dead rim, with curvature", rim_curved/um, "um", 3)
show("Wide pad dead rim, ring solver", rim_num/um, "um", 3)
show("Capture constant k", k_capture*1e3, "mm/s")
show("Capture ratio k c / J_m", capture_ratio)
show("Small disc centre growth / v0, finite k", centre_slow, "", 3)
show("Small disc centre growth / v0, estimate", centre_estimate, "", 3)
show("Small disc mean growth / v0, finite k", mean_growth[a_small], "", 3)
show("10 um disc mean growth / v0, ideal capture", ideal_mean, "", 3)
show("10 um disc mean growth / v0, finite k", mean_growth[10*um], "", 3)
show("Layer thickness h", layer*1e9, "nm")
show("Layers grown per second", layer_rate, "s^-1")
show("Burial probability limit per layer", p_limit, "", 3)
show("D c / greatest removal if all is buried", a_full_burial/um, "um", 3)
show("Array revival pitch for small discs, lattice", pitch/um, "um", 3)
show("Array revival pitch, smeared estimate", pitch_smeared/um, "um", 3)
show("Critical radius with finite diffusion layer", a_layer/um, "um")
show("Shear rate assumed", shear, "s^-1")
show("Peclet number at a_c", peclet, "", 3)
show("Bath temperature", T_bath, "K")
show("Cooler bath temperature", T_cool, "K")
show("Activation energy of removal", E_removal, "eV")
show("Activation energy of diffusion", E_diffusion, "eV")
show("Critical radius in cooler bath", a_c*cool_factor/um, "um", 3)
show("Diffusion time a^2/D, small disc", a_small**2/D*1e3, "ms", 3)
show("Surface removal time 1/k_r", 1/k_r, "s", 3)
print("all assertions hold")
```

Output:

```
Diffusivity D: 2000 um^2/s
Bulk stabiliser concentration c: 30 umol/L
Site density: 6 nm^-2
Surface removal constant k_r: 2 s^-1
Greatest removal J_m: 19.93 umol/(m^2 s)
Diffusion-layer thickness: 100 um
Unpoisoned growth rate: 15 um/h
Critical radius a_c: 3.011 um
Critical radius a_c, converted: 3.011e+04 angstrom
Mean-flux estimate of critical radius: 3.834 um
Live core at that radius, formula: 2.373 um
Live core at that radius, ring solver: 2.377 um
Small disc radius: 2 um
Small disc mean supply / J_m: 1.917
Small disc centre depletion / c: 0.6642
Disc of radius 4 um, live core formula: 2.633 um
Disc of radius 4 um, live core ring solver: 2.63 um
Disc of radius 4 um, live area fraction: 0.4333
Disc of radius 4 um, centre growth / v0: 0.4574
Disc of radius 10 um, live core formula: 9.536 um
Disc of radius 10 um, live core ring solver: 9.55 um
Disc of radius 10 um, live area fraction: 0.9093
Disc of radius 10 um, centre growth / v0: 0.8053
Wide pad radius: 500 um
Wide pad centre coverage, formula: 0.03011
Wide pad centre coverage, ring solver: 0.03015
Wide pad dead rim, straight-edge formula: 0.0712 um
Wide pad dead rim, with curvature: 0.0775 um
Wide pad dead rim, ring solver: 0.0778 um
Capture constant k: 50 mm/s
Capture ratio k c / J_m: 75.28
Small disc centre growth / v0, finite k: 0.0359
Small disc centre growth / v0, estimate: 0.0381
Small disc mean growth / v0, finite k: 0.029
10 um disc mean growth / v0, ideal capture: 0.622
10 um disc mean growth / v0, finite k: 0.629
Layer thickness h: 0.2 nm
Layers grown per second: 20.83 s^-1
Burial probability limit per layer: 0.096
D c / greatest removal if all is buried: 0.963 um
Array revival pitch for small discs, lattice: 31.8 um
Array revival pitch, smeared estimate: 35.3 um
Critical radius with finite diffusion layer: 3.043 um
Shear rate assumed: 10 s^-1
Peclet number at a_c: 0.0453
Bath temperature: 360 K
Cooler bath temperature: 350 K
Activation energy of removal: 0.5 eV
Activation energy of diffusion: 0.2 eV
Critical radius in cooler bath: 3.97 um
Diffusion time a^2/D, small disc: 2 ms
Surface removal time 1/k_r: 0.5 s
all assertions hold
```
